# Symmetric Collocation for Slab Infiltration: Convergence and Reaction Layers: a program that tests the result

```python
"""Symmetric orthogonal collocation for infiltration of a porous slab.

Result under test: u'' = phi^2 f(u), u'(0)=0, u(1)=1, with
f(u)=(1+beta)u/(1+beta u), is solved with geometric convergence;
the number N of interior nodes needed grows as sqrt(phi) for thin layers.
x: distance from midplane / half-thickness; u: precursor concentration / face value;
phi: Thiele modulus; beta: saturation parameter; eta: mean rate / face rate.
Complex singularities of u determine the convergence factor rho.
"""
from functools import lru_cache
import numpy as np
from numpy.polynomial import legendre as leg
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import roots_jacobi

BETA = 2.0
GAUSS_X, GAUSS_W = leg.leggauss(200)


@lru_cache(maxsize=None)
def collocation(n):
    t, _ = roots_jacobi(n, 1.0, -0.5)
    x = np.append(np.sqrt((1.0 + t) / 2.0), 1.0)
    values = leg.legvander(x, 2*n)[:, ::2]
    second_coef = leg.legder(np.eye(2*n + 1)[:, ::2], 2)
    second = leg.legvander(x, 2*n - 2) @ second_coef
    matrix = np.linalg.solve(values.T, second.T).T
    last = leg.legvander(x, 2*n + 1)[:, -1]
    weights = 2.0 / ((2*n + 2)*(2*n + 1)*last**2)
    return x, values, matrix, weights


def rate(u, beta=BETA):
    return (1.0 + beta)*u/(1.0 + beta*u)


def solve_slab(phi, n, beta=BETA):
    x, values, matrix, weights = collocation(n)
    u = np.zeros(n + 1)
    u[-1] = 1.0
    history = []
    converged = False
    for _ in range(30):
        inner = u[:-1]
        slope = (1.0 + beta)/(1.0 + beta*inner)**2
        lhs = matrix[:-1, :-1] - phi**2*np.diag(slope)
        rhs = phi**2*(rate(inner, beta) - slope*inner) - matrix[:-1, -1]
        new = np.linalg.solve(lhs, rhs)
        if not np.all(np.isfinite(new)):
            break
        change = np.max(np.abs(new - inner))
        u[:-1] = new
        history.append(new.copy())
        if change < 1e-9:
            converged = True
            break
    coef = np.linalg.solve(values, u)
    degree = 2*np.arange(n + 1)
    eta_flux = np.dot(coef, degree*(degree + 1)/2)/phi**2
    eta_quad = np.dot(weights, rate(u, beta))
    return dict(u=u, coef=coef, flux=eta_flux, quad=eta_quad,
                history=history, ok=converged)


def evaluate(solution, x):
    n = len(solution['coef']) - 1
    return leg.legvander(np.atleast_1d(x), 2*n)[:, ::2] @ solution['coef']


def potential_change(start, delta):
    """F(start+delta)-F(start), written to limit cancellation."""
    a = 1.0 + BETA*start
    z = BETA*np.asarray(delta)/a
    series = sum((-1)**k*z**k/k for k in range(2, 20))
    h = np.where(np.abs(z) < 0.1, series, z - np.log1p(z))
    return (1.0 + BETA)/BETA**2*(BETA**2*start*delta/a + h)


def travel(start, end):
    """Scaled distance from a turning value to a value of the same sign."""
    upper = np.arccosh(end/start)
    q = upper*(GAUSS_X + 1.0)/2.0
    delta = 2.0*start*np.sinh(q/2.0)**2
    integrand = abs(start)*np.sinh(q)/np.sqrt(2*potential_change(start, delta))
    return upper/2.0*np.dot(GAUSS_W, integrand)


def first_integral_solution(phi):
    low = -np.log(np.cosh(phi*np.sqrt(1.0 + BETA)))
    high = -np.log(np.cosh(phi))
    log_centre = brentq(lambda l: travel(np.exp(l), 1.0) - phi,
                        low, high, xtol=1e-14)
    centre = np.exp(log_centre)
    eta = np.sqrt(2*potential_change(centre, 1.0 - centre))/phi
    return centre, float(eta)


def singularity(phi):
    centre, _ = first_integral_solution(phi)
    lower = max(-1.5*centre, -(1.0 - 1e-12)/BETA)
    turn = brentq(lambda v: float(potential_change(centre, v - centre)),
                  lower, 0.0, xtol=1e-30, maxiter=500)
    half = (centre - turn)/2.0
    theta = np.pi/2*GAUSS_X
    delta = -2*half*np.sin((np.pi/2 - theta)/2)**2
    integrand = half*np.cos(theta)/np.sqrt(-2*potential_change(centre, delta))
    imaginary = np.pi/2*np.dot(GAUSS_W, integrand)/phi
    real = travel(turn, -1.0/BETA)/phi
    point = real + 1j*imaginary
    rho = abs(point + np.sqrt(point**2 - 1.0))
    rho = max(rho, 1.0/rho)
    return point, rho, centre, turn


def modes_needed(phi, eta_exact, tolerance=1e-6):
    maximum = int(8*np.sqrt(phi)) + 12
    last_bad = [0, 0]
    for n in range(1, maximum + 1):
        sol = solve_slab(phi, n)
        for k, key in enumerate(('flux', 'quad')):
            if not sol['ok'] or abs(sol[key]/eta_exact - 1) > tolerance:
                last_bad[k] = n
    assert max(last_bad) < maximum
    return last_bad[0] + 1, last_bad[1] + 1


# Nodes and quadrature, tested against definitions.
for n in (1, 4, 9):
    x, _, _, w = collocation(n)
    derivative = leg.legder(np.eye(2*n + 2)[-1])
    assert np.max(np.abs(leg.legval(x[:-1], derivative))) < 1e-9
    for power in range(2*n + 1):
        assert abs(np.dot(w, x**(2*power)) - 1/(2*power + 1)) < 1e-12

# Linear problem: error in eta equals the squared energy norm of the profile error.
phi_linear, n_linear = 5.0, 3
linear = solve_slab(phi_linear, n_linear, beta=0.0)
xg, wg = (GAUSS_X + 1)/2, GAUSS_W/2
full = np.zeros(2*n_linear + 1)
full[::2] = linear['coef']
e = leg.legval(xg, full) - np.cosh(phi_linear*xg)/np.cosh(phi_linear)
de = (leg.legval(xg, leg.legder(full))
      - phi_linear*np.sinh(phi_linear*xg)/np.cosh(phi_linear))
energy_error = np.dot(wg, e**2 + de**2/phi_linear**2)
linear_error = linear['quad'] - np.tanh(phi_linear)/phi_linear
assert linear_error > 0 and abs(linear_error - energy_error) < 1e-12

# Rates of convergence of the two estimates of eta.
phi_test = 5.0
_, eta_test = first_integral_solution(phi_test)
orders = np.arange(2, 23)
solutions = [solve_slab(phi_test, int(n)) for n in orders]
decay = {}
for key in ('flux', 'quad'):
    errors = np.array([abs(s[key]/eta_test - 1) for s in solutions])
    use = errors > 1e-11
    assert np.count_nonzero(use) >= 5
    decay[key] = -np.polyfit(orders[use], np.log(errors[use]), 1)[0]
rate_ratio = decay['quad']/decay['flux']
assert 1.6 < rate_ratio < 2.5
six = solve_slab(phi_test, 6)
indicator_ratio = (six['flux'] - six['quad'])/(six['flux'] - eta_test)
assert abs(indicator_ratio - 1) < 0.1

# Complex singularities against the decay of computed Legendre coefficients.
singular_results = []
for phi, n in ((5.0, 32), (12.0, 60)):
    point, rho, centre, turn = singularity(phi)
    sol = solve_slab(phi, n)
    assert sol['ok']
    a = sol['coef']
    j = np.arange(1, n)
    envelope = np.sqrt(np.abs(a[1:-1]**2 - a[:-2]*a[2:]))
    use = (envelope < 1e-5) & (envelope > 1e-10)
    assert np.count_nonzero(use) >= 6
    # The weak branch point gives a j^(-3/2) factor, apart from logarithms.
    corrected = np.log(envelope[use]) + 1.5*np.log(j[use])
    measured = -np.polyfit(j[use], corrected, 1)[0]/2
    assert abs(measured/np.log(rho) - 1) < 0.08
    singular_results.append((phi, point, rho, measured))
scaled_rates = [np.log(r[2])*np.sqrt(r[0]) for r in singular_results]
assert abs(scaled_rates[1]/scaled_rates[0] - 1) < 0.05

# Direct continuation into the complex plane checks the singularity location.
point, _, centre, turn = singularity(phi_test)
leg_one = solve_ivp(lambda y, z: [z[1], -phi_test**2*rate(z[0])],
                    (0, point.imag), [centre, 0], method='DOP853',
                    rtol=1e-11, atol=1e-15)
assert leg_one.success
assert abs(leg_one.y[0, -1]/turn - 1) < 1e-6
assert abs(leg_one.y[1, -1]) < 1e-6*phi_test*abs(turn)


def near_pole(r, z):
    return 1 + BETA*z[0] - 1e-3


near_pole.terminal = True
leg_two = solve_ivp(lambda r, z: [z[1], phi_test**2*rate(z[0])],
                    (0, 1.5*point.real), [leg_one.y[0, -1], 0],
                    method='DOP853', rtol=1e-10, atol=1e-14, events=near_pole)
assert len(leg_two.t_events[0]) == 1
u_event, slope_event = leg_two.y_events[0][0]
r_pole = leg_two.t_events[0][0] + (u_event + 1/BETA)/abs(slope_event)
assert abs(r_pole/point.real - 1) < 1e-3

# Thin layers: eta follows a closed law and N follows sqrt(phi).
layer_constant = np.sqrt(2*(1 + BETA)/BETA**2*(BETA - np.log1p(BETA)))
layer_phis = np.array([20.0, 80.0, 320.0])
layer_modes = np.array([modes_needed(p, layer_constant/p) for p in layer_phis])
mode_exponent = np.polyfit(np.log(layer_phis), np.log(layer_modes[:, 0]), 1)[0]
assert abs(mode_exponent - 0.5) < 0.06

# A nonsmooth dead-core solution of u''=phi^2 sqrt(u) loses geometric convergence.
dead_phi = 8.0
dead_width = np.sqrt(12)/dead_phi


def dead_core(x):
    return (np.maximum(np.abs(x) - 1 + dead_width, 0)/dead_width)**4


step = 1e-4
curvature = (dead_core(0.9+step)-2*dead_core(0.9)+dead_core(0.9-step))/step**2
assert abs(curvature/(dead_phi**2*np.sqrt(dead_core(0.9))) - 1) < 1e-5
degrees = np.arange(20, 201, 20)
grid = np.linspace(-1, 1, 4001)
dead_errors = np.array([np.max(np.abs(cheb.chebval(
    grid, cheb.chebinterpolate(dead_core, int(d))) - dead_core(grid)))
    for d in degrees])
dead_order = -np.polyfit(np.log(degrees), np.log(dead_errors), 1)[0]
assert abs(dead_order - 4) < 0.5

# Chosen rough parameters for methane-to-carbon infiltration.
pore_nm, half_mm, porosity, tortuosity = 2000.0, 5.0, 0.5, 3.0
precursor_torr, total_torr = 10.0, 100.0
growth_ref_nm_h, temperature_ref, activation_ev = 100.0, 1250.0, 2.6
molar_mass, hydrogen_mass, carbon_mass = 0.01604, 0.002016, 0.01201
carbon_density = 2000.0
diffusion_ref_cm2_s = 0.7
film_mm, conductivity, heat_ev = 2.0, 1.0, 0.9
torr = const.atm/760
boltzmann_ev = const.k/const.e
length = half_mm*1e-3


def process(temperature, narrowing=1.0):
    pore = pore_nm*1e-9*narrowing
    void = porosity*narrowing**2
    growth = growth_ref_nm_h*np.exp(activation_ev/boltzmann_ev
                                  * (1/temperature_ref - 1/temperature))
    concentration = precursor_torr*torr/(const.R*temperature)
    knudsen = pore/3*np.sqrt(8*const.R*temperature/(np.pi*molar_mass))
    molecular = (diffusion_ref_cm2_s*1e-4*(temperature/300)**1.75
                 * 760/total_torr)
    combined = 1/(1/knudsen + 1/molecular)
    effective = void/tortuosity*combined
    wall_flux = growth*1e-9/3600*carbon_density/carbon_mass
    volume_rate = 4*void/pore*wall_flux
    phi = length*np.sqrt(volume_rate/(effective*concentration))
    return dict(growth=growth, c=concentration, dk=knudsen, dm=molecular,
                combined=combined, de=effective, volume_rate=volume_rate, phi=phi)


example = []
for temperature in (1250.0, 1350.0, 1450.0):
    p = process(temperature)
    centre, eta = first_integral_solution(p['phi'])
    sol = solve_slab(p['phi'], 40)
    assert sol['ok'] and abs(sol['quad']/eta - 1) < 1e-9
    assert abs(evaluate(sol, 0)[0] - centre) < 1e-8
    for value in (0.2, 0.5, 0.8):
        if value > centre:
            position = travel(centre, value)/p['phi']
            assert abs(evaluate(sol, position)[0] - value) < 1e-7
    needed = modes_needed(p['phi'], eta)
    film = p['phi']**2*eta*p['de']/length/(p['dm']/(film_mm*1e-3))
    example.append((temperature, p, centre, eta, needed, film))

temperature, p, centre, eta, needed, film = example[1]
phi = p['phi']
history = np.array(solve_slab(phi, 40)['history'])
assert np.min(np.diff(history, axis=0)) > -1e-8
one = solve_slab(phi, 1)
roots = np.roots([-2.5*BETA, 2.5*(BETA-1)-phi**2*(1+BETA), 2.5])
one_root = float(max(roots.real))
assert abs(one['u'][0] - one_root) < 1e-10
assert abs(one['quad'] - (5*rate(one_root) + 1)/6) < 1e-10

# Sizes of effects omitted from the fresh, isothermal preform model.
heat_drop = heat_ev*const.e*const.N_A*p['de']*p['c']*(1-centre)/conductivity
heat_rate_change = activation_ev*heat_drop/(boltzmann_ev*temperature**2)
narrow_phi = process(temperature, 0.9)['phi']
narrow_time = 0.05*pore_nm/p['growth']
close_time = 0.5*pore_nm/p['growth']
gas_time = porosity*length**2/p['de']
molar_flow = precursor_torr/total_torr*p['combined']/p['dm']
hydrogen_rise = 2*precursor_torr*(1-centre)*np.sqrt(hydrogen_mass/molar_mass)
gas_reaction = 1e15*np.exp(-4.5/(boltzmann_ev*temperature))
gas_ratio = gas_reaction*porosity*p['c']/p['volume_rate']

print(f"Saturation beta = {BETA:.1f}; thin-layer phi*eta = {layer_constant:.5f}")
print(f"Pore diameter = {pore_nm:.0f} nm; half-thickness = {half_mm:.1f} mm")
print(f"Porosity = {porosity:.2f}; tortuosity = {tortuosity:.1f}")
print(f"Precursor = {precursor_torr:.0f} Torr; total = {total_torr:.0f} Torr")
print(f"Reference growth = {growth_ref_nm_h:.0f} nm/h at {temperature_ref:.0f} K")
print(f"Activation energy = {activation_ev:.1f} eV")
print(f"Carbon density = {carbon_density/1000:.1f} g/cm3 (rough)")
print(f"Molecular diffusivity = {diffusion_ref_cm2_s:.1f} cm2/s at 300 K, 760 Torr")
for T, q, u0, effectiveness, modes, drop in example:
    print(f"T={T:.0f} K: growth={q['growth']:.1f} nm/h, De={q['de']*1e4:.4f} cm2/s")
    print(f"  phi={q['phi']:.5f}, eta={effectiveness:.7f}, centre u={u0:.4e}")
    print(f"  centre/face growth={rate(u0):.4e}; film drop={100*drop:.2f} %")
    print(f"  N from which relative eta error stays within 1e-6: flux {modes[0]}, quadrature {modes[1]}")
print(f"At 1350 K: Knudsen D={p['dk']*1e4:.3f}, molecular D={p['dm']*1e4:.3f} cm2/s")
print(f"At 1350 K: face concentration={p['c']:.5f} mol/m3")
print(f"One-node value at 1350 K: u1={one_root:.6f}, eta={one['quad']:.6f}")
for n in (1, 2, 4, 8, 12, 16):
    s = solve_slab(phi, n)
    print(f"N={n}: eta={s['quad']:.8f}, relative errors quad={abs(s['quad']/eta-1):.2e},"
          f" flux={abs(s['flux']/eta-1):.2e}")
print(f"Newton steps for N=40 at 1350 K = {len(history)}")
print(f"Linear phi=5, N=3: eta error={linear_error:.6e}, energy={energy_error:.6e}")
print(f"Exponential-rate ratio quadrature/flux at phi=5 = {rate_ratio:.3f}")
print(f"Estimated/actual flux error at phi=5, N=6 = {indicator_ratio:.5f}")
for ph, xs, rh, measured in singular_results:
    print(f"phi={ph:.0f}: singularity={xs.real:.5f}+{xs.imag:.5f}i, rho={rh:.5f}")
    print(f"  ln(rho): predicted={np.log(rh):.5f}, coefficients={measured:.5f}")
print(f"sqrt(phi)*ln(rho) at phi=5,12: {scaled_rates[0]:.4f}, {scaled_rates[1]:.4f}")
for ph, modes in zip(layer_phis, layer_modes):
    print(f"phi={ph:.0f}: N from which error stays within 1e-6, flux={modes[0]}, quadrature={modes[1]}")
print(f"Fitted mode-growth exponent = {mode_exponent:.4f}")
print(f"Dead core phi={dead_phi:.0f}: algebraic order={dead_order:.3f}")
print(f"  interpolation error degree 20={dead_errors[0]:.2e}, 200={dead_errors[-1]:.2e}")
print(f"Film thickness={film_mm:.1f} mm; conductivity={conductivity:.1f} W/(m K) (rough)")
print(f"Heat={heat_ev:.1f} eV/molecule (rough): cooling={heat_drop:.3f} K,"
      f" rate change={100*heat_rate_change:.2f} %")
print(f"10% narrower pores: phi={narrow_phi:.4f}, time at mouth={narrow_time:.4f} h")
print(f"Mouth closure time={close_time:.3f} h; gas diffusion time={gas_time:.4f} s")
print(f"Net molar-flow correction at face={100*molar_flow:.2f} %;"
      f" hydrogen rise={hydrogen_rise:.2f} Torr")
print(f"Gas-phase/wall consumption (rough 1e15/s, 4.5 eV) = {gas_ratio:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Saturation beta = 2.0; thin-layer phi*eta = 1.16279
Pore diameter = 2000 nm; half-thickness = 5.0 mm
Porosity = 0.50; tortuosity = 3.0
Precursor = 10 Torr; total = 100 Torr
Reference growth = 100 nm/h at 1250 K
Activation energy = 2.6 eV
Carbon density = 2.0 g/cm3 (rough)
Molecular diffusivity = 0.7 cm2/s at 300 K, 760 Torr
T=1250 K: growth=100.0 nm/h, De=1.2603 cm2/s
  phi=2.67453, eta=0.4342051, centre u=3.4839e-02
  centre/face growth=9.7710e-02; film drop=2.42 %
  N from which relative eta error stays within 1e-6: flux 9, quadrature 4
T=1350 K: growth=597.7 nm/h, De=1.3239 cm2/s
  phi=6.62995, eta=0.1753846, centre u=3.6096e-05
  centre/face growth=1.0828e-04; film drop=5.52 %
  N from which relative eta error stays within 1e-6: flux 15, quadrature 8
T=1450 K: growth=2791.9 nm/h, De=1.3848 cm2/s
  phi=14.51993, eta=0.0800824, centre u=4.1922e-11
  centre/face growth=1.2577e-10; film drop=11.16 %
  N from which relative eta error stays within 1e-6: flux 24, quadrature 12
At 1350 K: Knudsen D=8.899, molecular D=73.966 cm2/s
At 1350 K: face concentration=0.11878 mol/m3
One-node value at 1350 K: u1=0.019310, eta=0.213147
N=1: eta=0.21314711, relative errors quad=2.15e-01, flux=6.82e-01
N=2: eta=0.16873224, relative errors quad=3.79e-02, flux=2.23e-01
N=4: eta=0.17545493, relative errors quad=4.01e-04, flux=2.85e-02
N=8: eta=0.17538467, relative errors quad=6.33e-07, flux=4.51e-04
N=12: eta=0.17538456, relative errors quad=1.43e-09, flux=1.42e-06
N=16: eta=0.17538456, relative errors quad=3.06e-13, flux=3.62e-07
Newton steps for N=40 at 1350 K = 5
Linear phi=5, N=3: eta error=2.011006e-05, energy=2.011006e-05
Exponential-rate ratio quadrature/flux at phi=5 = 1.951
Estimated/actual flux error at phi=5, N=6 = 0.99422
phi=5: singularity=0.80763+0.36276i, rho=1.64718
  ln(rho): predicted=0.49907, coefficients=0.50650
phi=12: singularity=0.91985+0.15115i, rho=1.36343
  ln(rho): predicted=0.31000, coefficients=0.31449
sqrt(phi)*ln(rho) at phi=5,12: 1.1159, 1.0739
phi=20: N from which error stays within 1e-6, flux=28, quadrature=16
phi=80: N from which error stays within 1e-6, flux=57, quadrature=32
phi=320: N from which error stays within 1e-6, flux=114, quadrature=64
Fitted mode-growth exponent = 0.5064
Dead core phi=8: algebraic order=3.950
  interpolation error degree 20=2.02e-04, 200=1.56e-08
Film thickness=2.0 mm; conductivity=1.0 W/(m K) (rough)
Heat=0.9 eV/molecule (rough): cooling=1.365 K, rate change=2.26 %
10% narrower pores: phi=7.3269, time at mouth=0.1673 h
Mouth closure time=1.673 h; gas diffusion time=0.0944 s
Net molar-flow correction at face=1.07 %; hydrogen rise=7.09 Torr
Gas-phase/wall consumption (rough 1e15/s, 4.5 eV) = 3.41e-05
ALL CHECKS PASSED
```
